\section*{Collection probability at a junction normal to the surface}

\textbf{Lecturer:} A silicon p--n diode is cleaved so that the junction plane meets the cleaved face at a right angle. The depletion edge on the p side is the plane $x=0$, the cleaved face is $z=0$, and the neutral p region fills $x>0$, $z>0$. An electron beam enters through the face and creates electrons, the minority carriers. They diffuse with diffusivity $D$, recombine with lifetime $\tau$, and have diffusion length $L=\sqrt{D\tau}$. Let $\varphi(x,z)$ be the probability that an electron created at distance $x$ and depth $z$ reaches the depletion edge, where it is collected. With surface recombination velocity $s$, the claim is
\begin{equation}
\varphi=e^{-x/L}\quad(s=0),\qquad
\varphi\simeq\frac{2z}{\pi L}\,K_1\!\left(\frac{x}{L}\right)\quad(s\to\infty),
\label{claim}
\end{equation}
where $K_\nu$ is the modified Bessel function of the second kind. The second form needs $z\ll x$ and $z^2\ll xL$.

\textbf{Student:} Why two conditions? If $z\ll x$, the source is already shallow.

\textbf{Lecturer:} Test that at $x\gg L$, where $K_1(x/L)\simeq\sqrt{\pi L/2x}\,e^{-x/L}$. The second form becomes
\begin{equation}
\varphi\simeq z\sqrt{\frac{2}{\pi xL}}\;e^{-x/L}.
\label{far}
\end{equation}
If $z^2>\pi xL/2$, this exceeds $e^{-x/L}$, the value without surface loss. An absorbing surface cannot raise collection, so $z\ll x$ alone is not enough. At fixed $z$ both conditions hold once $x$ is large enough, and the signal then falls as $x^{-1/2}e^{-x/L}$.

\subsection*{First derivation: reciprocity and a sine transform}

\textbf{Student:} The electron density has a source under the beam. Why should $\varphi$ obey an equation without one?

\textbf{Lecturer:} Because $\varphi$ is a weight for sources, as Green's identity shows. For a steady generation rate $g$ per volume, the excess density $n$ obeys
\begin{equation}
D\nabla^2 n-\frac{n}{\tau}+g=0,\qquad n\big|_{x=0}=0,\qquad
D\,\partial_z n\big|_{z=0}=s\,n\big|_{z=0}.
\label{density}
\end{equation}
Define $\varphi$ as the bounded solution of
\begin{equation}
\nabla^2\varphi=\frac{\varphi}{L^2},\qquad \varphi\big|_{x=0}=1,\qquad
D\,\partial_z\varphi\big|_{z=0}=s\,\varphi\big|_{z=0}.
\label{adjoint}
\end{equation}
Multiply the first equation by $\varphi$, the second by $Dn$, subtract and integrate over the p region. The volume terms in $n\varphi$ cancel. On the face $z=0$ the boundary terms cancel too, because $n$ and $\varphi$ obey the same condition there. For a localised source $n$ vanishes far away, which leaves
\begin{equation}
\int g\,\varphi\,dV=\int D\,\partial_x n\big|_{x=0}\,dy\,dz .
\label{recip}
\end{equation}
The right side is the number of electrons collected per second. For a point source, $\varphi$ at the source is therefore the collected fraction. The case $s\to\infty$ is the limit of finite $s$.

\textbf{Student:} Then solve \eqref{adjoint}. The exponential satisfies the equation and the junction condition, but not the surface condition.

\textbf{Lecturer:} It does satisfy it when $s=0$, since $\partial_z e^{-x/L}=0$. That settles the first half of \eqref{claim}. For $s>0$ subtract a correction that vanishes at $x=0$ and at large depth:
\begin{equation}
\varphi=e^{-x/L}-\frac{2}{\pi}\int_0^\infty A(k)\sin(kx)\,e^{-\mu z}\,dk,
\qquad \mu=\sqrt{k^2+L^{-2}} .
\label{ansatz}
\end{equation}
Each term obeys the differential equation because $\mu^2-k^2=L^{-2}$. The sine transform of the exponential is
\begin{equation}
\int_0^\infty e^{-x/L}\sin(kx)\,dx=\frac{k}{\mu^2}.
\end{equation}
With $S=s/D$, the surface condition therefore reads, for each $k$,
\begin{equation}
\mu A=S\left(\frac{k}{\mu^2}-A\right)
\quad\Longrightarrow\quad
A=\frac{S\,k}{\mu^2(\mu+S)} .
\label{amplitude}
\end{equation}
This goes to zero as $S\to0$ and to $k/\mu^2$ as $S\to\infty$.

\textbf{Student:} I see an integral, but no Bessel function.

\textbf{Lecturer:} Take $S\to\infty$ and differentiate with respect to depth at $z>0$:
\begin{equation}
\partial_z\varphi=\frac{2}{\pi}\int_0^\infty\frac{k}{\mu}\sin(kx)\,e^{-\mu z}dk
=-\frac{2}{\pi}\,\partial_x\int_0^\infty\frac{\cos(kx)}{\mu}\,e^{-\mu z}dk .
\end{equation}
The last integral is $K_0(r/L)$ with $r=\sqrt{x^2+z^2}$. Since $K_0'=-K_1$ and $\varphi(x,0)=0$,
\begin{equation}
\varphi(x,z)=\frac{2x}{\pi L}\int_0^z\frac{K_1(r'/L)}{r'}\,dz',
\qquad r'=\sqrt{x^2+z'^2}.
\label{full}
\end{equation}
This holds at every depth. For a shallow source, replace $r'$ by $x$; the integrand is then constant and \eqref{full} becomes the second half of \eqref{claim}.

\textbf{Student:} And where do your two conditions enter?

\textbf{Lecturer:} In that replacement. The logarithm of $K_1(r/L)/r$ has slope $-K_2(r/L)/[L\,K_1(r/L)]$. From $K_2(\xi)=K_0(\xi)+2K_1(\xi)/\xi$ and $K_0<K_1$, the size of this slope is below $1/L+2/x$ for $r\ge x$. Because $r'-x\le z^2/2x$, the logarithm changes by less than $z^2/(2xL)+z^2/x^2$. Both terms are small under the stated conditions.

\subsection*{Second derivation: following one pulse in time}

\textbf{Student:} I would trust it more without the auxiliary function. Can you just release electrons and count arrivals?

\textbf{Lecturer:} Yes. Release one electron at $(x,0,z)$ at time $t=0$ and follow its probability density $p(x',y',z',t)$, which obeys
\begin{equation}
\partial_t p=D\nabla'^2p-\frac{p}{\tau},\qquad p\big|_{x'=0}=0 .
\end{equation}
At the face, $p=0$ for $s\to\infty$ and $\partial_{z'}p=0$ for $s=0$. The planes are perpendicular, so $p$ is $e^{-t/\tau}$ times one factor for each coordinate. Let
\begin{equation}
G(u)=\frac{e^{-u^2/4Dt}}{\sqrt{4\pi Dt}} .
\end{equation}
The factor along $x'$ is $G(x'-x)-G(x'+x)$, which vanishes at the junction. Its flux into the junction is
\begin{equation}
D\,\partial_{x'}\big[G(x'-x)-G(x'+x)\big]_{x'=0}
=\frac{x}{\sqrt{4\pi D\,t^3}}\;e^{-x^2/4Dt}.
\label{flux}
\end{equation}
The factor along $y'$ integrates to one.

\textbf{Student:} So the surface enters through the depth factor alone?

\textbf{Lecturer:} Yes. It is $G(z'-z)\pm G(z'+z)$, with plus for $s=0$ and minus for $s\to\infty$. Integrated over $z'>0$, it gives the probability $Q$ of not having been lost at the surface by time $t$:
\begin{equation}
Q=1\quad(s=0),\qquad
Q=\operatorname{erf}\!\left(\frac{z}{\sqrt{4Dt}}\right)\quad(s\to\infty).
\label{survival}
\end{equation}
The collected fraction is the sum of all arrivals,
\begin{equation}
\varphi=\int_0^\infty\frac{x}{\sqrt{4\pi D\,t^3}}\;
e^{-x^2/4Dt-t/\tau}\;Q(t)\,dt .
\label{time}
\end{equation}
It requires the standard integral
\begin{equation}
I_m=\int_0^\infty t^{-m-1}e^{-x^2/4Dt-t/\tau}dt
=2\left(\frac{2D}{xL}\right)^{m}K_m\!\left(\frac{x}{L}\right).
\label{standard}
\end{equation}
For $s=0$ take $m=1/2$. Since $K_{1/2}(\xi)=\sqrt{\pi/2\xi}\,e^{-\xi}$, the result is $\varphi=e^{-x/L}$.

\textbf{Student:} For $s\to\infty$ you will expand the error function. But at early times its argument is large, and the expansion fails.

\textbf{Lecturer:} Use bounds instead. Integrating $1-u^2\le e^{-u^2}\le1$ from $0$ to $v$ gives, for every $v>0$,
\begin{equation}
\frac{2v}{\sqrt\pi}\left(1-\frac{v^2}{3}\right)\le\operatorname{erf}(v)\le\frac{2v}{\sqrt\pi}.
\end{equation}
With $v=z/\sqrt{4Dt}$ the upper bound inserted in \eqref{time} yields
\begin{equation}
\frac{xz}{2\pi D}\,I_1=\frac{2z}{\pi L}\,K_1\!\left(\frac{x}{L}\right).
\end{equation}
The lower bound brings in $I_2/I_1$, so that
\begin{equation}
1-\frac{z^2}{6xL}\,\frac{K_2(x/L)}{K_1(x/L)}
\;\le\;\frac{\varphi}{(2z/\pi L)\,K_1(x/L)}\;\le\;1 .
\label{bounds}
\end{equation}
Since $K_2/K_1<1+2L/x$, the relative deficit is below $z^2/(6xL)+z^2/(3x^2)$. The same two conditions appear, and early times need no separate treatment.

\subsection*{A generation volume as large as the diffusion length}

\textbf{Student:} My beam does not make a point source. Suppose its generation radius is close to $L$. Doesn't that ruin the profile?

\textbf{Lecturer:} Model the source as a uniform ball of radius $R$ lying inside the p region. By \eqref{recip}, the signal per generated electron is the average of $\varphi$ over the ball. The average $m(r)$ over a sphere of radius $r$ about the centre obeys $(rm)''=rm/L^2$. Its regular solution is $m=\varphi_c\,L\sinh(r/L)/r$, where $\varphi_c$ is the value at the centre. Averaging over the ball gives
\begin{equation}
\langle\varphi\rangle=M\varphi_c,\qquad
M=\frac{3(\rho\cosh\rho-\sinh\rho)}{\rho^3},\qquad \rho=\frac{R}{L}.
\label{ball}
\end{equation}
The factor $M$ depends on neither $x$ nor $s$, so the ball rescales the profile of its centre without changing its shape.

\textbf{Student:} Put numbers in.

\textbf{Lecturer:} For a model diode, assume $L=$ 1200 nm and $R=$ 1000 nm, with the ball touching the face, so its centre lies at $z=R$. Then $M=$ 1.07. The values of $\varphi_c$, in per cent, are:

\begin{center}
\begin{tabular}{cccc}
$x$ (nm) & $s=0$ & $s\to\infty$, from \eqref{full} & $s\to\infty$, from \eqref{claim}\\
\hline
3000 & 8.21 & 3.65 & 3.92\\
6000 & 0.674 & 0.208 & 0.215
\end{tabular}
\end{center}

Multiplying by $M$ gives the signals per generated electron. At the larger distance they are 0.722 per cent for $s=0$ and 0.223 per cent for $s\to\infty$, the latter from \eqref{full}.

\textbf{Student:} Then I could plot the logarithm of the signal and read off $L$.

\textbf{Lecturer:} For $s=0$, yes: the ball leaves the slope at $-1/L$. For $s\to\infty$, a straight line through the two values from \eqref{full} gives a decay length of 1050 nm, shorter than the assumed $L$. The factor $M$ cancels in that slope, so the shortening comes from the surface.

\subsection*{What each route assumes}

\textbf{Student:} Which assumptions do the routes share?

\textbf{Lecturer:} Both take uniform $D$ and $\tau$, no electric field in the p region, and an excitation weak enough for linear equations. Both let the region extend without bound away from the two planes, and both count every electron that reaches the depletion edge as collected.

\textbf{Student:} And separately?

\textbf{Lecturer:} The first route assumes a steady state and gives $n$ and $\varphi$ the same surface condition, which makes the surface terms cancel. Its sine transform uses the right angle between the planes. Its amplitude \eqref{amplitude} covers any uniform $s\ge0$.

The second route assumes that electrons move independently, so that a steady beam is a sum of pulses. It uses the right angle to split the density into factors. As worked here, it covers the two limits of $s$. It needs neither the reciprocity relation \eqref{recip} nor the boundary-value problem \eqref{adjoint}.